\section*{Choosing the wall-loss time for radicals between absorbing plates}

\section{The situation and the setting}

A nitrogen discharge burns between two parallel plates and is switched off. The nitrogen atoms it made drift about in the gas, reach a plate, and there either bounce back or recombine and are lost. How long does the atom population last? Two delays compete: an atom must diffuse to a plate, and it may need many hits before it sticks.

Volume-averaged plasma-chemistry programs do not resolve the gap, so they need one number for this loss. Two routes are considered here: solve the diffusion problem for its slowest decay, or add a diffusion time and a surface time. This guide derives both, bounds the difference, and shows when the choice matters. The loss probability per hit, $\gamma$, is an input. It may be measured, or built from reaction barriers computed with an electronic-structure program.

The model is a gap of width $L=2a$, with plates at $z=\pm a$, a constant diffusion coefficient $D$, no loss in the gas, and a mean free path much shorter than $a$. Both plates have the same $\gamma$ until unequal plates are treated below.

\section{From loss probability to wall speed}

Let $\mu$ be the cosine between an atom's velocity and the outward wall normal. For a weakly anisotropic gas the velocity distribution is $f_0(v)+\mu f_1(v)$. The fluxes toward ($+$) and away from ($-$) the wall are
\begin{equation}
\Gamma_\pm=2\pi\int_0^\infty v^3dv\int_0^1\mu\,(f_0\pm\mu f_1)\,d\mu
=2\pi\int_0^\infty v^3\left(\frac{f_0}{2}\pm\frac{f_1}{3}\right)dv .
\end{equation}
With $n\bar v=4\pi\int v^3f_0\,dv$, where $\bar v$ is the mean thermal speed, the first part is $n\bar v/4$. The net flux is $J=\Gamma_+-\Gamma_-=(4\pi/3)\int v^3f_1\,dv$, so the second part is $\pm J/2$:
\begin{equation}
\Gamma_\pm=\frac{n\bar v}{4}\pm\frac J2 .
\end{equation}
The wall removes a fraction $\gamma$ of the arriving atoms, so $J=\gamma\Gamma_+$. Collecting $J$ gives $J(1-\gamma/2)=\gamma n\bar v/4$, or
\begin{equation}
J=s\,n,\qquad s=\frac{\gamma\bar v}{2(2-\gamma)} .
\label{eq:s}
\end{equation}
The shorter form $s=\gamma\bar v/4$ ignores the depletion of returning atoms and holds for $\gamma\ll1$.

The derivation needs a drift speed $J/n=s$ well below $\bar v$, which is not so near $\gamma=1$, where $s=\bar v/2$. A stringent case is $\gamma=0.5$ with a mean free path of $0.1a$. A one-speed transport calculation, with isotropic scattering and diffuse return from the wall, gives a lifetime of $0.5833\,a^2/D$. Diffusion with Eq.~(\ref{eq:s}) is 0.7\% below this; diffusion with $\gamma\bar v/4$ is about 10\% above it. The size of the deviation depends on the collision model: for a Maxwellian gas with a constant collision frequency and the same $3D/\bar v=0.1a$, the full form is 1.9\% low and the short form 8.5\% high. Use the full form: it costs nothing.

\section{The lifetime as an eigenvalue}

Insert $n=\phi(z)e^{-t/\tau}$ into $\partial_tn=D\,\partial_z^2n$:
\begin{equation}
D\phi''=-\phi/\tau,\qquad -D\phi'(a)=s\phi(a),\qquad D\phi'(-a)=s\phi(-a).
\end{equation}
The signs express outward flux at each plate. Set $k^2=1/(D\tau)$. The even solutions are $\cos kz$, and the condition at $z=a$ is $Dk\sin ka=s\cos ka$. With $x=ka$ and $B=sa/D$,
\begin{equation}
x\tan x=B,\qquad \tau=\frac{a^2}{Dx^2}.
\label{eq:eig}
\end{equation}
The odd solutions $\sin kz$ require $x\cot x=-B$, hence $x>\pi/2$. The longest-lived mode is therefore the even one with $0<x<\pi/2$.

The number $B$ compares the diffusion time $a^2/D$ with the surface time $a/s$. For $B\ll1$ the density is nearly flat and the surface controls the loss. For $B\gg1$ the density nearly vanishes at the plates and diffusion controls it.

\subsection{A root finder without poles}

The tangent has poles, so multiply Eq.~(\ref{eq:eig}) by $\cos x$ and define
\begin{equation}
F(x)=x\sin x-B\cos x .
\end{equation}
For even mode $m=0,1,2,\dots$ write $x=m\pi+\theta$ with $0\le\theta\le\pi/2$. Then
\begin{align}
G(\theta)&=(-1)^mF=(m\pi+\theta)\sin\theta-B\cos\theta,\\
G'(\theta)&=(1+B)\sin\theta+(m\pi+\theta)\cos\theta .
\end{align}
$G$ starts at $-B<0$, ends at $m\pi+\pi/2>0$, and has positive slope in between. Each interval holds one root. The algorithm is:
\begin{enumerate}
\item Bracket the root by $m\pi$ and $m\pi+\pi/2$. For $m=0$ start at $x_0=(4/\pi^2+1/B)^{-1/2}$; otherwise start at the midpoint.
\item Evaluate $G$ and the Newton correction $G/G'$. Stop if the correction is negligible relative to $x$.
\item Replace the lower end of the bracket by $x$ if $G<0$, the upper end otherwise.
\item Take the Newton step if it stays inside the bracket; otherwise bisect. Return to item 2.
\end{enumerate}
For 65 values of $B$ from $10^{-8}$ to $10^8$, with a stopping correction of $10^{-14}x$, the fundamental needed at most four evaluations. The good start is explained by the bound derived next.

\section{How wrong is the sum of times?}

The sum rule adds the lifetime for perfectly absorbing plates, $x=\pi/2$, to the lifetime of a flat density, $a/s$:
\begin{equation}
\tau_{\rm sum}=\frac{L^2}{\pi^2D}+\frac{L}{2s}
=\frac{a^2}{D}\left(\frac4{\pi^2}+\frac1B\right).
\end{equation}
Its error relative to the eigenvalue lifetime is $E=\tau_{\rm sum}/\tau-1$. Since $1/B=\cot x/x$,
\begin{equation}
E=x^2\left(\frac4{\pi^2}+\frac{\cot x}{x}\right)-1
=\frac{4x^2}{\pi^2}+x\cot x-1 .
\label{eq:E}
\end{equation}

\subsection{Proof of the bound}

Take the logarithmic derivative of $\sin x=x\prod_{n\ge1}(1-x^2/n^2\pi^2)$ and multiply by $x$. With $u=x^2/\pi^2$,
\begin{equation}
x\cot x=1-2\sum_{n=1}^\infty\frac{u}{n^2-u},\qquad
E=4u-2\sum_{n=1}^\infty\frac{u}{n^2-u}.
\end{equation}
The physical range is $0<u<1/4$. Each term $u/(n^2-u)=-1+n^2/(n^2-u)$ has second derivative $2n^2/(n^2-u)^3>0$, so $E$ is strictly concave in $u$. Equation~(\ref{eq:E}) gives $E=0$ at both ends, $x\to0$ and $x=\pi/2$. A concave function that vanishes at both ends is positive between them: the sum rule overestimates the lifetime for every finite $B>0$.

A concave function also lies below each of its tangents. Differentiating Eq.~(\ref{eq:E}),
\begin{equation}
\frac{dE}{dx}=\frac{8x}{\pi^2}+\cot x-\frac{x}{\sin^2x},\qquad
u\frac{dE}{du}=\frac x2\frac{dE}{dx},
\label{eq:slope}
\end{equation}
where the second relation follows from $du=2x\,dx/\pi^2$. The tangent drawn at $x$ meets the axis $u=0$ at the height
\begin{equation}
C=E-\frac x2\frac{dE}{dx}=\frac x2\cot x+\frac{x^2}{2\sin^2x}-1 .
\end{equation}
Choose $x=3\pi/8$, where $\cot x=\sqrt2-1$ and $\sin^2x=(2+\sqrt2)/4$. Then $C=0.2440+0.8130-1=0.0570$. The slope there is $dE/du=-0.0464$, so this tangent is highest at $u=0$, and
\begin{equation}
0<E<0.0571\qquad\text{for all } B>0 .
\end{equation}
The sum rule is therefore never as much as six percent too long. The actual maximum, where $dE/dx=0$, is 5.1\% at $x=1.148$, $B=2.55$.

Because $x^2/x_0^2=1+E$, the starting value $x_0$ lies below the root by less than 3\%.

\subsection{Limits}

For small $B$, $x\cot x\simeq1-x^2/3$ and $x^2\simeq B$, so $E\simeq(4/\pi^2-1/3)B=0.072B$. For large $B$, put $x=\pi/2-\delta$; then $\tan x\simeq1/\delta$ and $\delta\simeq\pi/(2B)$. At $x=\pi/2$ the slope is $4/\pi-\pi/2$, hence
\begin{equation}
E\simeq\left(\frac\pi2-\frac4\pi\right)\frac{\pi}{2B}
=\frac{\pi^2/4-2}{B}=\frac{0.467}{B}.
\end{equation}
The computed values follow both limits:
\begin{center}
\begin{tabular}{rcccc}
$B$ & $x$ & $\tau D/a^2$ & $E$ (\%) & $s_{\rm inf}/s$\\
0.01 & 0.0998 & 100.334 & 0.071 & 1.001\\
0.1 & 0.3111 & 10.336 & 0.675 & 1.007\\
1 & 0.8603 & 1.351 & 4.02 & 1.057\\
10 & 1.4289 & 0.490 & 3.16 & 1.183\\
100 & 1.5552 & 0.413 & 0.45 & 1.228
\end{tabular}
\end{center}
The last column belongs to the inverse problem below.

\section{Decay or steady state?}

The eigenvalue describes late decay. A burning discharge poses another question: what density does a steady source maintain? For uniform production $S$ per volume, $Dn''=-S$ and the wall condition give
\begin{equation}
n=S\left(\frac{a^2-z^2}{2D}+\frac as\right),
\end{equation}
since the wall flux $-Dn'(a)=Sa$ equals $s\,n(a)$. The average of $a^2-z^2$ is $2a^2/3$, so the mean survival time is
\begin{equation}
\tau_{\rm ss}=\frac{\langle n\rangle}{S}=\frac{a^2}{3D}+\frac as .
\label{eq:ss}
\end{equation}
Here the times add with no error, but the number multiplying $a^2/D$ is $1/3$ in place of $4/\pi^2=0.405$.

The two lifetimes are ordered. Modes with different decay rates are orthogonal, so a uniform initial density survives as $P(t)=\sum_jw_je^{-t/\tau_j}$ with $w_j=(\int\phi_j)^2/(2a\int\phi_j^2)\ge0$ and $\sum_jw_j=1$. Its mean survival time is $\int_0^\infty P\,dt=\sum_jw_j\tau_j$. A steady source is an endless series of uniform starts, so it maintains $\langle n\rangle=S\int_0^\infty P\,dt$, and this mean survival time equals $\tau_{\rm ss}$. An average of lifetimes lies below the longest, hence
\begin{equation}
\frac{a^2}{3D}+\frac as<\tau<\frac{4a^2}{\pi^2D}+\frac as .
\end{equation}
For the fundamental, $\int\cos kz\,dz=2a\sin x/x$ and $\int\cos^2kz\,dz=a[1+\sin2x/(2x)]$, so
\begin{equation}
w_0=\frac{2\sin^2x}{x^2[1+\sin2x/(2x)]} .
\end{equation}
Using $\tau_{\rm sum}$ for a steady, uniformly fed discharge overestimates the mean density by a factor that rises with $B$ toward $12/\pi^2=1.22$. The six percent bound does not cover that use.

\section{Extracting $\gamma$ from a decay}

Suppose $\tau$ is known and the sum rule is inverted for the wall speed. The inferred value obeys $1/B_{\rm inf}=1/x^2-4/\pi^2=(1-4u)/x^2$. With $1/B=\cot x/x$ and $x\cot x=1-4u+E$,
\begin{equation}
\frac{s_{\rm inf}}{s}=\frac{B_{\rm inf}}{B}=\frac{x\cot x}{1-4u}
=1+\frac{E}{1-4u}.
\end{equation}
Since $E=0$ at $u=1/4$, the quotient $E/(1/4-u)$ is minus the slope of the chord from $u$ to $1/4$. For a concave function this grows with $u$. The ratio therefore rises steadily from 1. Its limit is $1-\frac14\,dE/du$ at $u=1/4$, where $dE/du=\pi(4/\pi-\pi/2)=4-\pi^2/2$. The limit is $\pi^2/8=1.234$.

The reason is subtraction: when diffusion dominates, the surface time is a small remainder, and a small error in the total is a large part of it. Errors in $D$ and $\tau$ are magnified in the same way, whichever formula is used: at $B=10$, a value of $D$ that is wrong by 3\% shifts the eigenvalue result for $s$ by 12 to 17\%. For this task use the eigenvalue, which needs no root search: compute $x=a/\sqrt{D\tau}$, then $s=(D/a)\,x\tan x$, then, solving Eq.~(\ref{eq:s}),
\begin{equation}
\gamma=\frac{4s}{\bar v+2s}.
\end{equation}

\section{Worked example: N atoms in a processing gap}

Take N atoms in N$_2$ at 1 Torr and 300 K, $L=3$ cm, and $D=250$ cm$^2$/s. One pair of plates is SiO$_2$ with $\gamma=3\times10^{-4}$; the other is a strongly recombining surface with $\gamma=0.03$. These are rough typical values. The mean speed is $6.73\times10^4$ cm/s, and $a^2/D=2.25/250$ s $=9$ ms.

\paragraph{Recombining plates.} Equation~(\ref{eq:s}) gives $s=0.03\times6.734\times10^4/3.94=513$ cm/s and $B=513\times1.5/250=3.08$, close to the worst case. The sum is $3.648+2.925=6.573$ ms. The root search starts at $x_0=\sqrt{9/6.573}=1.170$, where $F=-0.122$ and $F'=4.21$. One Newton step gives $1.170+0.029=1.199$, already the converged root to these digits. The lifetime is $9/1.199^2=6.26$ ms, so the sum is 5.0\% too long. Inverting the sum rule would report $\gamma=0.0335$, 12\% too high. For steady uniform production Eq.~(\ref{eq:ss}) gives $3+2.925=5.93$ ms, and the sum rule is 11\% too long.

\paragraph{SiO$_2$ plates.} Here $s=5.05$ cm/s and $B=0.0303$. The surface time, 297 ms, dwarfs the diffusion time. The eigenvalue gives 300.0 ms and the sum 300.6 ms, an error of 0.2\%.

\paragraph{When to start the fit.} From a uniform start the fundamental holds 94\% of the atoms for the recombining plates and nearly all for SiO$_2$. The next even modes last 0.62 and 0.91 ms. A start that is not symmetric about the midplane also excites odd modes, which have $x>\pi/2$ and so last less than 3.65 ms. Wait several of these times, and fit only once the logarithmic slope of the decay has stopped changing.

\subsection{What a real reactor adds}

Three omitted losses can be sized for a cylindrical chamber of radius $R=15$ cm. If its side wall has the same $\gamma$ as the plates, the density separates into $\phi(z)J_0(yr/R)$, and the loss rate gains $Dy^2/R^2$, where $yJ_1(y)=(sR/D)J_0(y)$. A gas flow of 100 sccm adds 0.656 s$^{-1}$ if the outgoing gas has the mean composition of the chamber; gas leaving along a strongly recombining side wall carries fewer atoms, because the density is depleted there. Three-body recombination removes two atoms per event. With a rough coefficient $4\times10^{-33}$ cm$^6$/s and N atoms held at 1\% of the gas, it adds 0.083 s$^{-1}$. Relative to $1/\tau$:
\begin{center}
\begin{tabular}{lcc}
added loss (\%) & SiO$_2$ & recombining\\
side wall & 18.7 & 3.8\\
gas flow & 19.7 & 0.4\\
three-body & 2.5 & 0.05
\end{tabular}
\end{center}
For SiO$_2$ these sum to 41\%, which shortens 300 ms to $300/1.41=213$ ms. The 0.2\% error of the sum rule is irrelevant beside that. For the recombining plates they sum to 4.2\% late in the decay, comparable to the 5.0\% error of the sum rule. The side-wall entries hold once the radial profile has settled. For SiO$_2$ this takes about 60 ms, well within the lifetime. For the recombining plates it takes about 39 ms, six lifetimes: from a uniform start the side wall still adds about 10\% after one lifetime and 6\% after three. Replacing diffusion by one-speed transport changes either lifetime by less than 0.05\%, and a Maxwellian gas with a constant collision frequency changes it by about 0.1\% at most: the mean free path $3D/\bar v$ is only 0.011 cm.

Temperature also matters. At 400 K, with pressure and $\gamma$ fixed and $D\propto T^{1.75}$ assumed, the lifetimes become 259 and 4.5 ms. If $\gamma$ also grows with an assumed activation energy of 0.1 eV, a factor 2.63, they become 100 and 3.0 ms. Real plates break the assumption of a known, constant $\gamma$ in other ways too: ion bombardment and surface condition can change it, and the model does not predict by how much. On SiO$_2$ doubling $\gamma$ nearly halves the lifetime set by the plates alone. With the three added losses included, and $\gamma$ doubled on the side wall too, the lifetime falls by a factor of 1.8.

The same caution applies to a computed barrier. If $\gamma$ is proportional to one Boltzmann factor, a barrier error of 0.1 eV at 300 K changes it by $e^{3.87}\approx48$. No choice between the two lifetime formulas can repair such an input.

\section{Where the sum rule breaks: unequal plates}

Let the plates have wall speeds $s_1$ and $s_2$. The fundamental is positive and has its maximum at distances $d_1$ and $d_2$ from them. Measured from the maximum it is a cosine, so $Dk\sin kd_i=s_i\cos kd_i$, or $kd_i=\arctan(s_i/Dk)$. Adding the distances,
\begin{equation}
kL=\arctan\frac{s_1}{Dk}+\arctan\frac{s_2}{Dk},\qquad \tau=\frac1{Dk^2}.
\label{eq:uneq}
\end{equation}
The left side rises with $k$ and the right side falls, so the root is unique and again easy to bracket, between 0 and $\pi/L$.

The natural extension of the sum rule is $L^2/(\pi^2D)+L/(s_1+s_2)$. With one plate of each kind from the example it gives $3.65+5.79=9.44$ ms. Equation~(\ref{eq:uneq}) gives $k=0.464$ cm$^{-1}$ and $\tau=18.6$ ms: the extended rule is 49\% too short. Most atoms near the SiO$_2$ plate must cross the whole gap to be lost, while the rule's diffusion time assumes two good absorbers. In the extreme of one reflecting and one perfectly absorbing plate, $kL=\pi/2$ and $\tau=4L^2/(\pi^2D)$, four times the rule's value.

If the wall speed of one plate is far below both $D/L$ and the wall speed of the other plate, treat the weaker plate as a mirror and apply the equal-plate rule to a gap of $2L$. Two equally weak plates do not qualify: the mirror would double their lifetime. For the mixed pair of the example the mirror rule gives $4\times3.648+5.85=20.4$ ms, 10\% too long. Both approximations err in that direction: the sum rule overestimates, and ignoring the weaker plate lowers $k$ in Eq.~(\ref{eq:uneq}). The rule is rough: with the weaker speed at one tenth of the smaller of $D/L$ and the other speed it is 8 to 21\% too long, and at 3\% of it still up to 9\% too long.

\section{Which setting to choose}

\begin{itemize}
\item \textbf{Late decay, equal plates:} the sum rule is at most 5.1\% too long within this model. The eigenvalue removes that error in a few Newton steps.
\item \textbf{Steady, uniform production, equal plates:} use $a^2/(3D)+a/s$.
\item \textbf{Finding $\gamma$ from a decay, equal plates:} use the eigenvalue, especially for $B\gtrsim1$.
\item \textbf{Late decay, unequal plates:} solve Eq.~(\ref{eq:uneq}). A steady source needs its own solution: in the mixed-plate example, uniform production gives a mean survival time of 17.0 ms, not 18.6 ms.
\item \textbf{$B\ll1$:} either formula serves for equal plates. Spend the effort on $\gamma$, the side wall and the gas flow.
\end{itemize}
The numerical output lists most of the values used here with further digits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
max Newton steps, B=1e-8..1e8: 4
transport test gamma=0.5, mfp/a=0.1: tau=0.5833 a2/D
  deviation, s with (2-gamma): -0.69 %
  deviation, s = gamma vbar/4: 9.85 %
B, x, tau, tau_sum (a2/D), error (%), s_inferred/s:
  0.01 0.09983 100.33356 100.40528 0.071 1.0007
  0.1 0.31105 10.33550 10.40528 0.675 1.0070
  1 0.86033 1.35103 1.40528 4.016 1.0574
  10 1.42887 0.48980 0.50528 3.162 1.1833
  100 1.55525 0.41343 0.41528 0.449 1.2277
largest error: 5.065 % at x=1.1482, B=2.553
tangent bound on error: 5.701 %
tangent slope dE/du at x=3pi/8: -0.04643
limit of s_inferred/s, pi^2/8: 1.2337
gap 3.0 cm, p 1.0 Torr, T 300.0 K, D 250.0 cm2/s
mean speed of N: 6.734e+04 cm/s; mean free path 0.0111 cm
gas density: 3.219e+16 cm^-3
diffusion time L2/(pi2 D): 3.648 ms
SiO2 wall: gamma=0.0003, s=5.051 cm/s, B=0.03031
  x=0.17322, surface time L/(2s)=296.954 ms
  tau=299.960 ms, tau_sum=300.602 ms, error=0.214 %
  next even mode 0.906 ms; fundamental share 1.0000
  gamma inferred by sum rule: 3.0065e-04
  kinetic change of tau: 0.001 %
  side wall adds to loss rate: 18.75 %
  three-body adds: 2.486 %; flow adds: 19.68 %
  tau at 400 K: 258.986 ms; activated gamma: 99.574 ms
recombining wall: gamma=0.03, s=512.744 cm/s, B=3.07646
  x=1.19913, surface time L/(2s)=2.925 ms
  tau=6.259 ms, tau_sum=6.573 ms, error=5.016 %
  next even mode 0.617 ms; fundamental share 0.9417
  gamma inferred by sum rule: 3.3546e-02
  kinetic change of tau: 0.044 %
  side wall adds to loss rate: 3.77 %
  three-body adds: 0.052 %; flow adds: 0.41 %
  tau at 400 K: 4.512 ms; activated gamma: 3.016 ms
unequal walls: k=0.46395 1/cm, tau=18.583 ms
  sum rule 9.441 ms, error -49.19 %
side radius 15.0 cm, flow 100.0 sccm, k3 4e-33 cm6/s
N fraction 0.01, activation 0.1 eV, gamma factor 2.630
three-body rate 0.0829 1/s, flow rate 0.6560 1/s
\end{verbatim}
